**Wavevector cutoff and heat channels of a hyperbolic multilayer**

For equal lossless layers of period $P$ in the electrostatic limit ($k_0\to0$), the program tests the cutoff $k_cP=2\ln[(\sqrt\rho+1)/|\sqrt\rho-1|]$, where $\rho=|\varepsilon_m|/\varepsilon_d$ and $k$ is the in-plane wavevector. It asserts that the dispersion formula agrees with transfer-matrix eigenvalues, and the cutoff with numerically found band edges. The transmission across a vacuum gap $d$ is compared with direct scattering of Bloch waves, and the lossy surface response with a stack built up layer by layer. Further assertions cover retardation, the density of channels, the effective-medium integral and the scaling of the contribution above cutoff. For $P=100$ nm, a wavelength of 10 µm, $\varepsilon_m=-8$ and $\varepsilon_d=2$, the output gives a cap of about 1223 times the propagating vacuum channels of one polarization. The effective-medium count passes this cap at a gap of about 33 nm. With loss, the output also shows a contribution from above the cutoff that exceeds the Bloch part at a gap of 2 nm when $\mathrm{Im}\,\varepsilon_m=0.08$.

## Program and output

```python
"""Cutoff of in-plane wavevectors in a hyperbolic multilayer of period P.

Result under test, for equal lossless layers in the electrostatic limit k0 -> 0:
    k_c P = 2 ln((sqrt|e| + 1) / |sqrt|e| - 1|),  e = eps_m / eps_d < 0,
and Bloch channels per area = k_c^2 / (4 pi) in p polarization.
k: in-plane wavevector; K: Bloch wavevector; k0: vacuum wavevector;
d: vacuum gap; f: metal fraction; Y: surface response, r = (Y-1)/(Y+1).
Inside the program lengths are in units of P and wavevectors in 1/P.
Enhancement = channel count / vacuum propagating count of one polarization,
with the channel count in the electrostatic limit. At a gap of 500 nm this is
inaccurate: about half the count lies below the retarded lower band edge.
"""
import numpy as np
import mpmath as mp
from scipy.constants import c, pi
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

period_nm = 100.0
wavelength_nm = 10000.0
eps_m, eps_d = -8.0, 2.0
k0 = 2 * pi * period_nm / wavelength_nm


def layer(eps, thickness, k):
    """Quasistatic transfer matrix for potential and scaled displacement."""
    ch, sh = np.cosh(k * thickness), np.sinh(k * thickness)
    return np.array([[ch, sh / eps], [eps * sh, ch]])


def cell(k, em=eps_m, ed=eps_d, f=0.5):
    half = layer(em, f / 2, k)
    return half @ layer(ed, 1 - f, k) @ half


def numerical_edge(em, ed, f=0.5):
    return brentq(lambda k: np.trace(cell(k, em, ed, f)) / 2 + 1, 1e-3, 30)


def cutoff(ratio):
    root = np.sqrt(abs(ratio))
    return 2 * np.log((root + 1) / abs(root - 1))


# Bloch dispersion against eigenvalues of the transfer matrix
for em, f in ((-8.0, 0.5), (-8.0, 0.35), (-3.0, 0.45), (-0.8, 0.5)):
    e = em / eps_d
    g = -(1 + e)**2 / (4 * e)
    for k in (0.3, 1.0, 1.8, 3.5):
        lam = np.linalg.eigvals(cell(k, em, eps_d, f).astype(complex))[0]
        from_matrix = (2 - lam - 1 / lam) / 4
        formula = (g * np.sinh(k / 2)**2
                   - (1 + g) * np.sinh((1 - 2 * f) * k / 2)**2)
        assert abs(from_matrix - formula) < 1e-8 * (1 + abs(formula))

# Closed cutoff against numerical band edges
ratios = (-1.1, -2.0, -4.0, -20.0, -0.25)
for e in ratios:
    assert abs(numerical_edge(e * eps_d, eps_d) / cutoff(e) - 1) < 1e-8
e = eps_m / eps_d
kc = cutoff(e)
threshold = brentq(lambda a: numerical_edge(-a * eps_d, eps_d) - pi, 1.2, 5)
assert abs(threshold * np.tanh(pi / 4)**2 - 1) < 1e-8
low_threshold = brentq(
    lambda a: numerical_edge(-a * eps_d, eps_d) - pi, 0.2, 0.8)
assert abs(low_threshold / np.tanh(pi / 4)**2 - 1) < 1e-8

# Unequal layers: one band, with a larger cutoff than equal layers
fractions = (0.25, 0.35, 0.65)
fraction_edges = [numerical_edge(eps_m, eps_d, f) for f in fractions]
for f, edge in zip(fractions, fraction_edges):
    assert edge > kc
    trace_half = np.array([np.trace(cell(k, eps_m, eps_d, f)) / 2
                           for k in np.linspace(0.02, 1.5 * edge, 500)])
    assert np.all(np.diff(trace_half) < 0) and trace_half[0] < 1


def retarded_half_trace(k, vacuum_k):
    matrix = np.eye(2)
    for eps in (eps_m, eps_d):
        q = np.sqrt(k**2 - eps * vacuum_k**2)
        ch, sh = np.cosh(q / 2), np.sinh(q / 2)
        matrix = matrix @ np.array([[ch, eps * sh / q], [q * sh / eps, ch]])
    return np.trace(matrix) / 2


# Full Maxwell band edges, and quadratic decrease of the retardation shift
edge_ret = brentq(lambda k: retarded_half_trace(k, k0) + 1, 0.5, 6)
edge_half = brentq(lambda k: retarded_half_trace(k, k0 / 2) + 1, 0.5, 6)
shift_ratio = (edge_ret - kc) / (edge_half - kc)
assert abs(edge_ret / kc - 1) < 0.02 and 3.8 < shift_ratio < 4.2
eps_par = (eps_m + eps_d) / 2
eps_perp = 2 / (1 / eps_m + 1 / eps_d)
gamma = np.sqrt(-eps_par / eps_perp)
lower_ret = brentq(lambda k: retarded_half_trace(k, k0) - 1, 1.5 * k0, 1.0)
assert abs(lower_ret / (k0 * np.sqrt(eps_perp)) - 1) < 0.02
small_k = 0.02
small_K = np.arccos(np.trace(cell(small_k)) / 2)
assert abs(small_K / (gamma * small_k) - 1) < 1e-3

# Density of channels from explicit counting in a periodic square box
box = 400.0
n = np.arange(-200, 201)
nx, ny = np.meshgrid(n, n)
counted = np.count_nonzero((2 * pi / box)**2 * (nx**2 + ny**2) < kc**2)
assert abs(counted / box**2 / (kc**2 / (4 * pi)) - 1) < 0.01


def polder(k, d, y):
    """Evanescent transmission between identical half-spaces."""
    r = (y - 1) / (y + 1)
    x = np.exp(-2 * k * d)
    return 4 * r.imag**2 * x / abs(1 - r**2 * x)**2


beta = (abs(e) + 1) / (abs(e) - 1)


def eta_bloch(k):
    ch = np.cosh(k / 2)
    return abs(eps_m) * np.sqrt(max(beta - ch, 0.0) / (beta + ch))


def tau_bloch(k, d):
    eta = eta_bloch(k)
    s = 2 * eta / (1 + eta**2)
    return s**2 / (s**2 + np.sinh(k * d)**2)


# Heat transmission against scattering of Bloch waves by the vacuum gap
for k in (0.4, 1.1, 1.9):
    for d in (0.05, 0.5, 1.5):
        vectors = np.linalg.eig(cell(k))[1]
        scatter = np.linalg.inv(vectors) @ layer(1.0, d, k) @ vectors
        scattered = 1 / abs(scatter[0, 0])**2
        assert abs(scattered - tau_bloch(k, d)) < 1e-9
        assert abs(polder(k, d, 1j * eta_bloch(k)) - scattered) < 1e-9


def lossy_response(k, loss):
    em = eps_m + 1j * loss
    kappa = (1 - em / eps_d) / (1 + em / eps_d)
    ch = np.cosh(k / 2)
    y = em * np.sqrt((ch + kappa) / (ch - kappa))
    return np.where(y.imag > 0, y, -y)


# Lossy surface response against layer-by-layer build-up of a thick stack
k_test = np.array([0.8, 1.6, 3.0])
em_lossy = eps_m + 0.08j
y_stack = np.ones(3, dtype=complex)
for _ in range(4000):
    for eps, t in ((em_lossy, 0.25), (eps_d, 0.5), (em_lossy, 0.25)):
        th = np.tanh(k_test * t)
        y_stack = eps * (y_stack + eps * th) / (eps + y_stack * th)
assert np.max(abs(y_stack / lossy_response(k_test, 0.08) - 1)) < 1e-8

# Effective-medium count: quadrature against the Clausen-function formula
eta_emt = np.sqrt(-eps_par * eps_perp)
phi = np.arctan2(2 * eta_emt, eta_emt**2 - 1)
J = float(np.tan(phi) / 2 * mp.clsin(2, 2 * phi))
J_quad = quad(lambda u: u * polder(u, 1.0, 1j * eta_emt), 0, 40, limit=300)[0]
assert abs(J_quad / J - 1) < 1e-7
d_cross = np.sqrt(2 * J) / kc


def enhancement_bloch(d):
    value = quad(lambda k: k * tau_bloch(k, d), 0, kc, limit=300)[0]
    return 2 * value / k0**2


def enhancement_emt(d):
    return 2 * J / (d * k0)**2


cap = (kc / k0)**2
assert abs(enhancement_bloch(1e-3) / cap - 1) < 0.01
error_5 = abs(enhancement_bloch(5) / enhancement_emt(5) - 1)
error_10 = abs(enhancement_bloch(10) / enhancement_emt(10) - 1)
assert error_5 < 0.05 and error_10 < error_5 / 3
assert enhancement_emt(0.05) > 10 * enhancement_bloch(0.05)

# At e = -1 loss replaces the electrostatic cutoff, which diverges there
delta = 0.1
k_loss = 2 * np.log(4 / delta)
lam = np.linalg.eigvals(cell(k_loss, (-1 + 1j * delta) * eps_d, eps_d))
attenuation = np.max(np.log(abs(lam)))
assert abs(attenuation / (2 * np.arcsinh(1)) - 1) < 0.03


def lossy_parts(d, loss):
    """Enhancement from k below and above the lossless cutoff."""
    below = np.linspace(1e-5, kc, 100001)
    above = np.geomspace(kc, 10 / d, 400001)
    return [2 * trapezoid(k * polder(k, d, lossy_response(k, loss)), k)
            / k0**2 for k in (below, above)]


cases = ((0.02, 0.08), (0.02, 0.008), (0.01, 0.08))
parts = [lossy_parts(*case) for case in cases]
assert 6 < parts[0][1] / parts[1][1] < 12
assert 3.4 < parts[2][1] / parts[0][1] < 4.6
assert abs(parts[1][0] / enhancement_bloch(0.02) - 1) < 0.05

print(f"period P = {period_nm:.0f} nm; wavelength = {wavelength_nm:.0f} nm")
print(f"angular frequency = {2*pi*c/(wavelength_nm*1e-9):.4e} rad/s")
print(f"eps_m = {eps_m:.1f}; eps_d = {eps_d:.1f}; e = {e:.1f}")
print(f"eps_par = {eps_par:.4f}; eps_perp = {eps_perp:.4f}")
print(f"gamma = {gamma:.4f}; beta = {beta:.4f}")
print(f"k0 = {k0/period_nm:.5e} 1/nm; k0 P = {k0:.5f}")
print(f"cutoff k_c P = {kc:.5f}; k_c = {kc/period_nm:.5f} 1/nm")
print(f"pi/P = {pi/period_nm:.5f} 1/nm; k_c/(pi/P) = {kc/pi:.4f}")
print(f"effective-medium k P at K=pi/P: {pi/gamma:.4f}")
print(f"k_c/k0 = {kc/k0:.3f}")
print(f"enhancement cap, one polarization = {cap:.1f}")
print(f"enhancement cap, versus both polarizations = {cap/2:.1f}")
print(f"simple estimate (pi/(k0 P))^2 = {(pi/k0)**2:.1f}")
print(f"channels per area = {kc**2/(4*pi)/period_nm**2:.4e} 1/nm^2")
print(f"retarded upper edge k P = {edge_ret:.5f}")
print(f"retarded lower edge k P = {lower_ret:.5f}")
print(f"retardation shift ratio on halving k0 P = {shift_ratio:.3f}")
print(f"|e| window for k_c > pi/P: {low_threshold:.4f} to {threshold:.4f}")
for ratio in ratios:
    q = cutoff(ratio)
    print(f"e = {ratio:.2f}: k_c P = {q:.4f}; (k_c P/pi)^2 = {(q/pi)**2:.4f}")
for f, edge in zip(fractions, fraction_edges):
    print(f"metal fraction {f:.2f}: k_c P = {edge:.4f}")
print(f"effective-medium eta = {eta_emt:.4f}; phi = {phi:.5f} rad")
print(f"effective-medium integral J = {J:.5f}")
print(f"gap where effective medium meets cap = {d_cross*period_nm:.2f} nm")
for d in (5, 1, 0.5, 0.2, 0.05):
    print(f"gap {d*period_nm:.0f} nm: enhancement Bloch = "
          f"{enhancement_bloch(d):.2f}, effective = {enhancement_emt(d):.2f}")
print(f"e = -1+i*delta: delta = {delta:.2f}; k P = {k_loss:.4f}")
print(f"amplitude attenuation exponent per period there = {attenuation:.4f}")
print(f"2 arcsinh(1) = {2*np.arcsinh(1):.4f}")
for (d, loss), (below, above) in zip(cases, parts):
    print(f"gap {d*period_nm:.0f} nm, Im eps_m {loss:.3f}: enhancement "
          f"below k_c = {below:.2f}, above = {above:.2f}")
print(f"above-cutoff ratio, loss x10 = {parts[0][1]/parts[1][1]:.3f}")
print(f"above-cutoff ratio, gap halved = {parts[2][1]/parts[0][1]:.3f}")
print("finished without a failed check")
```

It prints:

```
period P = 100 nm; wavelength = 10000 nm
angular frequency = 1.8837e+14 rad/s
eps_m = -8.0; eps_d = 2.0; e = -4.0
eps_par = -3.0000; eps_perp = 5.3333
gamma = 0.7500; beta = 1.6667
k0 = 6.28319e-04 1/nm; k0 P = 0.06283
cutoff k_c P = 2.19722; k_c = 0.02197 1/nm
pi/P = 0.03142 1/nm; k_c/(pi/P) = 0.6994
effective-medium k P at K=pi/P: 4.1888
k_c/k0 = 34.970
enhancement cap, one polarization = 1222.9
enhancement cap, versus both polarizations = 611.4
simple estimate (pi/(k0 P))^2 = 2500.0
channels per area = 3.8418e-05 1/nm^2
retarded upper edge k P = 2.19998
retarded lower edge k P = 0.14505
retardation shift ratio on halving k0 P = 3.998
|e| window for k_c > pi/P: 0.4301 to 2.3252
e = -1.10: k_c P = 7.4742; (k_c P/pi)^2 = 5.6602
e = -2.00: k_c P = 3.5255; (k_c P/pi)^2 = 1.2593
e = -4.00: k_c P = 2.1972; (k_c P/pi)^2 = 0.4892
e = -20.00: k_c P = 0.9098; (k_c P/pi)^2 = 0.0839
e = -0.25: k_c P = 2.1972; (k_c P/pi)^2 = 0.4892
metal fraction 0.25: k_c P = 2.7045
metal fraction 0.35: k_c P = 2.3466
metal fraction 0.65: k_c P = 2.3466
effective-medium eta = 4.0000; phi = 0.48996 rad
effective-medium integral J = 0.27011
gap where effective medium meets cap = 33.45 nm
gap 500 nm: enhancement Bloch = 5.53, effective = 5.47
gap 100 nm: enhancement Bloch = 168.33, effective = 136.84
gap 50 nm: enhancement Bloch = 538.22, effective = 547.37
gap 20 nm: enhancement Bloch = 1027.78, effective = 3421.04
gap 5 nm: enhancement Bloch = 1208.19, effective = 54736.62
e = -1+i*delta: delta = 0.10; k P = 7.3778
amplitude attenuation exponent per period there = 1.7575
2 arcsinh(1) = 1.7627
gap 2 nm, Im eps_m 0.080: enhancement below k_c = 1216.29, above = 2497.42
gap 2 nm, Im eps_m 0.008: enhancement below k_c = 1220.54, above = 249.41
gap 1 nm, Im eps_m 0.080: enhancement below k_c = 1216.74, above = 10177.47
above-cutoff ratio, loss x10 = 10.013
above-cutoff ratio, gap halved = 4.075
finished without a failed check
```
